# Discrete Berry-phase polarisation of a half-filled Rice–Mele chain: a numerical check

```python
"""Discrete Berry-phase polarisation of a half-filled, spinless Rice-Mele ring.

Result under test, for N cells and lower-band vectors u_j at k_j = 2 pi j/N:
    centre = -Im ln(product_j <u_j|u_(j+1)>) / (2 pi)       modulo 1
    P      = 1/4 - centre                                 modulo 1
with u_N = diag(1,-1) u_0. P does not depend on the phases of the u_j.
Units: length a (cell), energy t, time hbar/t, charge e (electron: -e).
A sites at n, B sites at n+1/2, fixed charges +e at n+1/4.
v, w: hopping inside and between cells; delta: site energy +delta (A), -delta (B).
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import elementary_charge

V, W, DELTA = 1.2, 0.8, 0.3
CLOSING = np.exp(-2j * np.pi * np.array([0.0, 0.5]))


def fold(x):
    """Representative of x modulo 1 in [-1/2, 1/2)."""
    return (np.asarray(x) + 0.5) % 1.0 - 0.5


def off_diagonal(k, v, w):
    return v * np.exp(0.5j * k) + w * np.exp(-0.5j * k)


def lower_states(k, v, w, delta):
    """Numerical lower eigenvectors, B component made real and positive."""
    h = np.zeros((len(k), 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = delta, -delta
    h[:, 0, 1] = off_diagonal(k, v, w)
    h[:, 1, 0] = h[:, 0, 1].conj()
    u = np.linalg.eigh(h)[1][:, :, 0]
    return u * np.exp(-1j * np.angle(u[:, 1]))[:, None]


def link_overlaps(u, closing=CLOSING):
    following = np.vstack([u[1:], closing * u[0]])
    return np.sum(u.conj() * following, axis=1)


def centre_from_links(links):
    return (-np.angle(np.prod(links)) / (2 * np.pi)) % 1.0


def discrete_centre(n, v, w, delta):
    k = 2 * np.pi * np.arange(n) / n
    return centre_from_links(link_overlaps(lower_states(k, v, w, delta)))


def ring_centres(n, v, w, delta):
    """Centres from the projected exponential position, all in real space."""
    h = np.diag(np.tile([delta, -delta], n)).astype(float)
    for i in range(2 * n):
        j = (i + 1) % (2 * n)
        h[i, j] = h[j, i] = v if i % 2 == 0 else w
    filled = np.linalg.eigh(h)[1][:, :n]
    position = 0.5 * np.arange(2 * n)
    projected = filled.T @ (np.exp(2j * np.pi * position / n)[:, None] * filled)
    phases = np.angle(np.linalg.eigvals(projected))
    return np.sort((phases * n / (2 * np.pi)) % n)


def continuum_centre(v, w, delta, second_gauge=False):
    """Integral of the Berry connection in one of two gauges, both smooth for v != w."""
    def integrand(k):
        f2 = v * v + w * w + 2 * v * w * np.cos(k)
        ratio = delta / np.sqrt(f2 + delta**2)
        chi_slope = -w * (w + v * np.cos(k)) / f2
        value = -0.5 * (1 - ratio) * chi_slope + 0.25 * (1 + ratio)
        return value + (chi_slope if second_gauge else 0.0)
    return quad(integrand, -np.pi, np.pi, points=[0.0], limit=300,
                epsabs=1e-12, epsrel=1e-12)[0] / (2 * np.pi)


def path(theta):
    return 1 + 0.25 * np.cos(theta), 1 - 0.25 * np.cos(theta), 0.5 * np.sin(theta)


def transported_polarisation(start, end, duration, steps, n=64):
    """Time integral of the current from the Schroedinger equation.

    The Hamiltonian is constant within a step. The current of that same
    Hamiltonian is integrated over the step by Simpson's rule.
    """
    k = 2 * np.pi * np.arange(n) / n
    forward, backward = np.exp(0.5j * k), np.exp(-0.5j * k)
    u = lower_states(k, *path(start))
    a, b = u[:, 0].copy(), u[:, 1].copy()
    dt = duration / steps
    total = 0.0
    for step in range(steps):
        s = (step + 0.5) / steps
        theta = start + (end - start) * (s - np.sin(2 * np.pi * s) / (2 * np.pi))
        v, w, delta = path(theta)
        f = v * forward + w * backward
        slope = 0.5j * (v * forward - w * backward)
        energy = np.sqrt(np.abs(f)**2 + delta**2)
        cosine = np.cos(0.5 * energy * dt)
        sine = -1j * np.sin(0.5 * energy * dt) / energy
        currents = [-2 * np.mean(np.real(a.conj() * slope * b))]
        for _ in range(2):
            a, b = ((cosine + sine * delta) * a + sine * f * b,
                    sine * f.conj() * a + (cosine - sine * delta) * b)
            currents.append(-2 * np.mean(np.real(a.conj() * slope * b)))
        total += dt * (currents[0] + 4 * currents[1] + currents[2]) / 6
    return total


def tracked_change(start, end, points=241, n=256):
    """Continuous change of the Berry-phase polarisation along the path."""
    p = [0.25 - discrete_centre(n, *path(x)) for x in np.linspace(start, end, points)]
    jumps = fold(np.diff(p))
    assert np.max(np.abs(jumps)) < 0.1
    return np.sum(jumps)


def open_dipole(m, cut_strong=False, move_electron=False):
    """Dipole of a neutral open chain of 2m sites with m electrons."""
    shift = int(cut_strong)
    sites = np.arange(2 * m) + shift
    h = np.diag(np.where(sites % 2 == 0, DELTA, -DELTA))
    bonds = np.where(sites[:-1] % 2 == 0, V, W)
    h = h + np.diag(bonds, 1) + np.diag(bonds, -1)
    vectors = np.linalg.eigh(h)[1]
    filled = list(range(m))
    if move_electron:
        filled[-1] = m
    density = np.sum(vectors[:, filled]**2, axis=1)
    ions = np.arange(m) + 0.25 + shift
    return np.sum(ions) - np.sum(0.5 * sites * density)


def open_polarisation(**options):
    return (open_dipole(60, **options) - open_dipole(40, **options)) / 20


print(f"v, w, delta = {V:.2f}, {W:.2f}, {DELTA:.2f} t")
k_fine = np.linspace(0, 2 * np.pi, 2001)
gap = 2 * np.min(np.sqrt(np.abs(off_diagonal(k_fine, V, W))**2 + DELTA**2))
assert abs(gap - 2 * np.hypot(DELTA, V - W)) < 1e-10
print(f"minimum band gap = {gap:.4f} t")

# Four-point example and arbitrary phases
k4 = 2 * np.pi * np.arange(4) / 4
u4 = lower_states(k4, V, W, DELTA)
rng = np.random.default_rng(3)
random_phases = rng.uniform(-np.pi, np.pi, 4)
u4_new = u4 * np.exp(1j * random_phases)[:, None]
links, links_new = link_overlaps(u4), link_overlaps(u4_new)
print("N=4: j, k a/pi, Re u_A, Im u_A, u_B (dimensionless)")
for j in range(4):
    print(f"  {j} {k4[j]/np.pi:.1f} {u4[j,0].real:+.5f} {u4[j,0].imag:+.5f} {u4[j,1].real:.5f}")
print("N=4 links: j, modulus, phase, added theta_j, new link phase (deg)")
for j in range(4):
    print(f"  {j} {abs(links[j]):.5f} {np.degrees(np.angle(links[j])):+.3f} "
          f"{np.degrees(random_phases[j]):+.3f} {np.degrees(np.angle(links_new[j])):+.3f}")
product, product_new = np.prod(links), np.prod(links_new)
assert abs(product - product_new) < 1e-12
open_old, open_new = np.prod(links[:-1]), np.prod(links_new[:-1])
assert abs(open_old - open_new) > 1e-2
print(f"closed product: modulus {abs(product):.5f}, phase before, after = "
      f"{np.degrees(np.angle(product)):+.4f}, {np.degrees(np.angle(product_new)):+.4f} deg")
print(f"unclosed product: phase before, after = {np.degrees(np.angle(open_old)):+.3f}, "
      f"{np.degrees(np.angle(open_new)):+.3f} deg")
wrong = centre_from_links(link_overlaps(u4, np.ones(2)))
assert abs(fold(wrong - centre_from_links(links))) > 0.01
print(f"N=4 centre, correct closing = {centre_from_links(links):.6f} a")
print(f"N=4 centre, diag(1,-1) omitted = {wrong:.6f} a")

# Finite ring in real space, without Bloch vectors
for n in (4, 12):
    centres = ring_centres(n, V, W, DELTA)
    assert np.max(np.abs(fold(centres - discrete_centre(n, V, W, DELTA)))) < 1e-9
    assert np.max(np.abs(np.diff(centres) - 1)) < 1e-9
print("N=12 real-space ring, first three centres = "
      + ", ".join(f"{x:.6f}" for x in centres[:3]) + " a")
print(f"N=12 centre from link product = {discrete_centre(12, V, W, DELTA):.6f} a")

# Continuum limit and order of convergence
limit = continuum_centre(V, W, DELTA)
print(f"continuum centre = {limit:.8f} a")
print("N, discrete centre (a), error (1e-6 a)")
errors = []
for n in (4, 8, 16, 32, 64, 128):
    value = discrete_centre(n, V, W, DELTA)
    errors.append(float(fold(value - limit)))
    print(f"  {n} {value:.8f} {1e6*errors[-1]:+.3f}")
ratio = errors[-2] / errors[-1]
assert 3.9 < ratio < 4.1
print(f"error ratio N=64 to N=128 = {ratio:.4f}")

# A winding change of smooth gauge changes the integral by a whole cell
first = continuum_centre(W, V, DELTA)
second = continuum_centre(W, V, DELTA, second_gauge=True)
assert abs(abs(first - second) - 1) < 1e-9
assert abs(fold(first - discrete_centre(512, W, V, DELTA))) < 1e-5
print(f"v,w exchanged: centre in two smooth gauges = {first:.6f}, {second:.6f} a")

p_bulk = float(fold(0.25 - limit))
print(f"principal P = {p_bulk:+.8f} e")
print(f"principal P = {p_bulk*elementary_charge:+.5e} C")
print("P branches m=-1,0,1 = " + ", ".join(f"{p_bulk+m:+.6f}" for m in (-1, 0, 1)) + " e")
print(f"polarisation quantum = {elementary_charge:.6e} C")

# Charge carried by the actual time-dependent current
theta0 = np.arctan2(0.6, 0.8)
assert np.allclose(path(theta0), (V, W, DELTA))
duration, steps = 200.0, 5000
print(f"path: start angle {np.degrees(theta0):.3f} deg, duration {duration:.0f} hbar/t")
for name, end in (("to exchanged v,w", np.pi - theta0), ("full cycle", theta0 + 2 * np.pi)):
    from_current = transported_polarisation(theta0, end, duration, steps)
    from_phase = tracked_change(theta0, end)
    print(f"{name}: change of P, current = {from_current:+.6f} e, Berry = {from_phase:+.6f} e")
    assert abs(from_current - from_phase) < 1e-4
assert abs(abs(from_phase) - 1) < 1e-9

# Open chains with the same bulk and different ends or end occupation
p_weak = open_polarisation()
p_strong = open_polarisation(cut_strong=True)
p_moved = open_polarisation(cut_strong=True, move_electron=True)
print(f"open chain, weak bonds cut: P = {p_weak:+.6f} e")
print(f"open chain, strong bonds cut: P = {p_strong:+.6f} e")
print(f"same, one end electron moved across: P = {p_moved:+.6f} e")
for value in (p_weak, p_strong, p_moved):
    assert abs(fold(value - p_bulk)) < 1e-6
assert abs(abs(p_moved - p_strong) - 1) < 1e-6
print("OK")
```

Output:

```
v, w, delta = 1.20, 0.80, 0.30 t
minimum band gap = 1.0000 t
N=4: j, k a/pi, Re u_A, Im u_A, u_B (dimensionless)
  0 0.0 -0.65256 -0.00000 0.75774
  1 0.5 -0.61876 -0.12375 0.77577
  2 1.0 -0.00000 -0.44721 0.89443
  3 1.5 +0.61876 -0.12375 0.77577
N=4 links: j, modulus, phase, added theta_j, new link phase (deg)
  0 0.99489 +4.656 -149.166 +59.074
  1 0.79869 +20.271 -94.748 -136.522
  2 0.79869 +20.271 +108.459 -58.609
  3 0.99489 -175.344 +29.578 +5.911
closed product: modulus 0.63140, phase before, after = -130.1460, -130.1460 deg
unclosed product: phase before, after = +45.198, -136.057 deg
N=4 centre, correct closing = 0.361517 a
N=4 centre, diag(1,-1) omitted = 0.940251 a
N=12 real-space ring, first three centres = 0.358332, 1.358332, 2.358332 a
N=12 centre from link product = 0.358332 a
continuum centre = 0.35786983 a
N, discrete centre (a), error (1e-6 a)
  4 0.36151670 +3646.865
  8 0.35889183 +1021.993
  16 0.35813028 +260.444
  32 0.35793486 +65.031
  64 0.35788608 +16.250
  128 0.35787390 +4.062
error ratio N=64 to N=128 = 4.0005
v,w exchanged: centre in two smooth gauges = 0.642130, -0.357870 a
principal P = -0.10786983 e
principal P = -1.72827e-20 C
P branches m=-1,0,1 = -1.107870, -0.107870, +0.892130 e
polarisation quantum = 1.602177e-19 C
path: start angle 36.870 deg, duration 200 hbar/t
to exchanged v,w: change of P, current = -0.284260 e, Berry = -0.284258 e
full cycle: change of P, current = -1.000000 e, Berry = -1.000000 e
open chain, weak bonds cut: P = -0.107870 e
open chain, strong bonds cut: P = +0.892130 e
same, one end electron moved across: P = -0.107870 e
OK
```
